# Margin comments on redundant systems: k-out-of-n, standby, and three bond wires

**Premises and symbols.** A system has $n$ units, all new at $t=0$ and never repaired. Their lifetimes $T_1,\dots,T_n$ are independent and exponential with the same rate $\lambda>0$, so each unit works at time $t$ with probability $r=e^{-\lambda t}$. The system works while at least $k$ units work, $1\le k\le n$. Thus $k=1$ is the parallel system and $k=n$ the series system. The system lifetime is $T$, its reliability is $R(t)=P(T>t)$, its failure probability is $F=1-R$, and $\mathrm{MTTF}=E[T]$. Comments 5 and 8 change these premises and state the change.

## Comment 1. Beside "MTTF is the area under R"

**Problem.** Show that $E[T]=\int_0^\infty R\,dt$ and $E[T^2]=2\int_0^\infty tR\,dt$ for any lifetime $T\ge0$, without integrating a density by parts.

**Solution.** Let $\mathbf 1[T>t]$ be 1 while the system works and 0 afterwards. Its area is the lifetime itself:
$$T=\int_0^\infty \mathbf 1[T>t]\,dt,\qquad T^2=\int_0^\infty 2t\,\mathbf 1[T>t]\,dt .$$
Take expectations. The integrands are non-negative, so Tonelli's theorem lets expectation and integral change places, and $E\,\mathbf 1[T>t]=R(t)$. Both formulas follow, with no boundary term to discuss.

For one exponential unit they give $E[T]=1/\lambda$ and $E[T^2]=2/\lambda^2$, hence the variance $1/\lambda^2$.

## Comment 2. Beside the binomial sum

**Problem.** Derive the reliability of the k-out-of-n system, and say which failure ends its life.

**Solution.** Let $N(t)$ be the number of units working at $t$. Without repair $N$ cannot rise, so the system has survived to $t$ precisely when $N(t)\ge k$. A chosen set of $j$ units works while the other $n-j$ have failed with probability $r^j(1-r)^{n-j}$, by independence. There are $\binom nj$ such sets, and they describe mutually exclusive events. Therefore
$$R_{k:n}(t)=\sum_{j=k}^{n}\binom nj r^j(1-r)^{n-j},\qquad r=e^{-\lambda t}.$$

The system dies when $N$ drops from $k$ to $k-1$, which is failure number $n-k+1$. The two ends of the range are $R_{n:n}=r^n$ and $R_{1:n}=1-(1-r)^n$. For two out of three, $R_{2:3}=3r^2(1-r)+r^3=3r^2-2r^3$.

## Comment 3. Beside "integration gives the harmonic sum"

**Problem.** Integrate $R_{k:n}$ without expanding the powers of $1-r$.

**Solution.** Integrate one term at a time, with $r$ as the variable. From $r=e^{-\lambda t}$ follows $dt=-dr/(\lambda r)$, and $t$ from 0 to $\infty$ becomes $r$ from 1 to 0. For $j\ge1$,
$$\int_0^\infty\binom nj r^j(1-r)^{n-j}dt=\frac1\lambda\binom nj\int_0^1 r^{j-1}(1-r)^{n-j}dr .$$
The last integral is the beta function $B(j,n-j+1)=(j-1)!\,(n-j)!/n!$. Multiplication by $\binom nj=n!/[j!\,(n-j)!]$ leaves $1/j$. Each term therefore contributes $1/(j\lambda)$, and
$$\boxed{\mathrm{MTTF}_{k:n}=\frac1\lambda\sum_{j=k}^{n}\frac1j}$$

The term $j$ has a meaning of its own. It is the integral of $P(N(t)=j)$, which is the mean time spent with $j$ units working. This time is $1/(j\lambda)$, whatever the value of $n\ge j$.

## Comment 4. Beside the same sum, read as a sequence of stages

**Problem.** Obtain the sum again from the times between failures, and find the variance of the system lifetime.

**Solution.** Suppose the last failure so far occurred at time $s$ and left $j$ units. Given the identities and failure times of the failed units, the survivors are subject to the condition $T_i>s$ alone. The probability that all $j$ last a further time $u$ is
$$\left(\frac{e^{-\lambda(s+u)}}{e^{-\lambda s}}\right)^{j}=e^{-j\lambda u}.$$
Neither $s$ nor the earlier history appears in it. The waiting time $X_j$ to the next failure is thus exponential with rate $j\lambda$ and independent of the earlier waiting times. The system passes through the stages $j=n,n-1,\dots,k$:
$$T=X_n+X_{n-1}+\dots+X_k .$$
Means add, which returns the boxed sum. Variances of independent terms add as well:
$$\operatorname{Var}T=\frac1{\lambda^2}\sum_{j=k}^{n}\frac1{j^2}.$$

The first stage is the shortest on average, because all $n$ units are then exposed to failure. For $n=3$ the mean stage lengths are $1/(3\lambda)$, $1/(2\lambda)$ and $1/\lambda$.

## Comment 5. Beside "cold standby gives an Erlang law"

**Problem.** One unit works and $n-1$ wait. A waiting unit cannot fail, and switching is instantaneous and faultless. Find the density, reliability and mean of the system lifetime.

**Solution.** Each unit starts new when its predecessor fails, so the lifetimes follow one another and $T=T_1+\dots+T_n$. Claim: the sum of $m$ lifetimes has density
$$f_m(t)=\frac{\lambda^m t^{m-1}}{(m-1)!}e^{-\lambda t}.$$
This holds for $m=1$. If it holds for $m$, convolution with one more lifetime gives
$$f_{m+1}(t)=\int_0^t\lambda e^{-\lambda(t-u)}f_m(u)\,du=\frac{\lambda^{m+1}e^{-\lambda t}}{(m-1)!}\int_0^t u^{m-1}du=\frac{\lambda^{m+1}t^m}{m!}e^{-\lambda t},$$
which is the claim for $m+1$. The reliability is
$$R_{\rm sb}(t)=e^{-\lambda t}\sum_{i=0}^{n-1}\frac{(\lambda t)^i}{i!}.$$
To verify it, differentiate: neighbouring terms cancel, $-f_n$ remains, and $R_{\rm sb}(0)=1$. The mean is the sum of $n$ equal means:
$$\boxed{\mathrm{MTTF}_{\rm sb}=\frac n\lambda}$$

In the parallel system the stage with $j$ survivors has rate $j\lambda$; in cold standby every stage has rate $\lambda$. For $n\ge2$ the standby mean is therefore the larger one.

## Comment 6. Beside "early failure goes as a power of time"

**Problem.** Find the early failure law for any sequence of stages, with bounds on both sides, and apply it to k-out-of-n, parallel and standby systems.

**Solution.** Let $T$ be a sum of $m$ independent exponential stages with rates $a_1,\dots,a_m$, the largest being $a_{\max}$. Failure by time $t$ means that the stage lengths $x_i\ge0$ satisfy $\sum x_i\le t$:
$$F(t)=\int_{\sum x_i\le t}\Big(\prod_i a_i\Big)e^{-\sum a_ix_i}\,dx_1\cdots dx_m .$$
In this region $0\le\sum a_ix_i\le a_{\max}t$, so the exponential lies between $e^{-a_{\max}t}$ and 1. The region is a simplex of volume $t^m/m!$. Hence
$$e^{-a_{\max}t}L(t)\le F(t)\le L(t),\qquad L(t)=\frac{t^m}{m!}\prod_i a_i .$$
The ratio $F/L$ tends to 1 as $t\to0$, and $L$ never underestimates the failure probability.

- **k-out-of-n.** There are $m=n-k+1$ stages with rates $k\lambda,\dots,n\lambda$. Their product is $\lambda^m n!/(k-1)!$, so $L=\binom n{k-1}(\lambda t)^{n-k+1}$.
- **Parallel.** With $k=1$ this becomes $L=(\lambda t)^n$.
- **Cold standby.** All $n$ rates equal $\lambda$, so $L=(\lambda t)^n/n!$.

Parallel and standby systems share the power $n$, and their early failure probabilities differ by the factor $n!$.

## Comment 7. Beside "a longer mean life is a better system"

**Problem.** The two-out-of-three system has the mean $5/(6\lambda)$, less than the $1/\lambda$ of a single unit. For which times is it nevertheless the more reliable of the two?

**Solution.** Subtract the reliabilities and factor:
$$R_{2:3}-r=3r^2-2r^3-r=r(1-r)(2r-1).$$
For $t>0$ the sign is that of $2r-1$. The redundant system is more reliable while $r>1/2$, that is for $0<t<\ln2/\lambda$, and less reliable afterwards.

The areas explain the mean. With $dt=-dr/(\lambda r)$, the gain before the crossing is
$$\frac1\lambda\int_{1/2}^1(1-r)(2r-1)\,dr=\frac1{24\lambda},$$
and the same integrand from 0 to $1/2$ gives $-5/(24\lambda)$. The sum, $-1/(6\lambda)$, is the difference of the two means. Late times outweigh the early gain in the MTTF, so a mission shorter than $\ln2/\lambda$ has to be judged by $F$ at its end.

## Comment 8. Beside "identical units", when the units share a current

**Problem.** A fixed current $I$ divides equally among the $j$ surviving wires. Assume that each survivor then has the constant failure rate $\lambda_j=\lambda(n/j)^p$ with $p\ge0$, where $\lambda$ is the rate at the initial share $I/n$. Find the mean life and the early failure law.

**Solution.** For $p>0$ and $n\ge2$ the lifetimes are no longer independent, since a failure raises the rates of the survivors. The stages remain independent, because within stage $j$ the rate is constant and depends on $j$ alone. The stage rate is
$$a_j=j\lambda_j=\lambda n^p j^{1-p},$$
and the means add to
$$\mathrm{MTTF}=\frac1{\lambda n^p}\sum_{j=k}^{n}j^{p-1}.$$

For $p=0$ the harmonic sum returns. For $p=1$ every stage has the rate $n\lambda$: the parallel system then follows an Erlang law with $n$ stages, and its mean is $1/\lambda$, so the redundancy adds nothing to the mean life of one wire at its initial share. For $p=2$ and $k=1$ the mean is $(n+1)/(2n\lambda)$.

For $k=1$ the product of the rates is $n!\,\lambda^n(n^n/n!)^p$, and Comment 6 gives
$$L(t)=(\lambda t)^n\left(\frac{n^n}{n!}\right)^p .$$
Load sharing keeps the power of time and, for $p>0$ and $n\ge2$, raises the prefactor.

For $n=3$, $p=2$ the stage rates are $3\lambda$, $9\lambda/2$ and $9\lambda$. Write $x=\lambda t$. The system has at least two wires left if the first stage still lasts, or if it ended at some $u$ and the second still lasts:
$$R_2=e^{-3x}+\int_0^x3e^{-3u}e^{-9(x-u)/2}du=3e^{-3x}-2e^{-9x/2}.$$
The second failure has the density $-dR_2/dx=9(e^{-3x}-e^{-9x/2})$. Adding the case in which the last wire still conducts gives
$$R_1=R_2+\int_0^x9\left(e^{-3u}-e^{-9u/2}\right)e^{-9(x-u)}du=\tfrac92e^{-3x}-4e^{-9x/2}+\tfrac12e^{-9x}.$$

## Comment 9. Beside the application: three aluminium bond wires on a silicon IGBT

**Problem.** Three parallel Al bond wires carry the current of a Si IGBT. Let $t$ count power cycles, treated as a continuous variable. In this model each wire has an assumed constant failure rate $\lambda=$ 2 × 10⁻⁶ per cycle at one third of the current, and the mission is 5 × 10⁴ cycles. Compare the criteria $k=3,2,1$, load sharing with the assumed exponent $p=$ 2, and a hypothetical cold standby in which one wire at a time conducts, also with rate $\lambda$.

**Solution.** The mission has $\lambda t=$ 0.100. The means follow from Comments 3, 5 and 8, the failure probabilities from the reliabilities in Comments 2, 5 and 8, and the estimates $L$ from Comment 6.

| Arrangement | MTTF (cycles) | $F$ at mission end | Estimate $L$ |
|---|---|---|---|
| one wire, rate $\lambda$ | 5.00 × 10⁵ | 0.0952 | 0.100 |
| $k=3$, independent | 1.67 × 10⁵ | 0.259 | 0.300 |
| $k=2$, independent | 4.17 × 10⁵ | 0.0254 | 0.0300 |
| $k=1$, independent | 9.17 × 10⁵ | 8.62 × 10⁻⁴ | 0.00100 |
| $k=2$, load sharing | 2.78 × 10⁵ | 0.0528 | 0.0675 |
| $k=1$, load sharing | 3.33 × 10⁵ | 0.0135 | 0.0203 |
| cold standby | 1.50 × 10⁶ | 1.55 × 10⁻⁴ | 1.67 × 10⁻⁴ |

*Mean against mission.* Compared with one wire at rate $\lambda$, three independent wires with $k=1$ multiply the mean life by $11/6$. They divide the failure probability at mission end by 110. With $k=2$ the mean falls below that of one wire, yet the failure probability is lower too, as Comment 7 requires for a mission that ends before $\ln2/\lambda=$ 3.47 × 10⁵ cycles.

*The cost of sharing.* For $k=1$, load sharing multiplies the failure probability by 15.7 and brings the mean down to $2/(3\lambda)$. A single wire that carried the whole current from the start would have the rate $3^2\lambda=9\lambda$ and the mean $1/(9\lambda)=$ 5.56 × 10⁴ cycles. Against that wire, the load-sharing group lives six times as long on average.

*Cycles at a fixed risk.* Let the permitted failure probability be $F^*=$ 0.001. One wire at rate $\lambda$ reaches it at $t=-\ln(1-F^*)/\lambda=$ 500 cycles. For three independent wires with $k=1$, solving $(1-e^{-\lambda t})^3=F^*$ gives
$$t=-\frac1\lambda\ln\left(1-\sqrt[3]{F^*}\right),$$
which is 5.27 × 10⁴ cycles. The permitted number of cycles grows by the factor 105, while the mean life grows by $11/6$. These values belong to the model with its assumed $\lambda$ and $p$.